# Margin comments on pair association, A + B = AB

**The result under comment.** Square brackets denote numbers per volume, $k$ is Boltzmann's constant, and $A_t=[A]+[AB]$ and $B_t=[B]+[AB]$ are fixed totals. For dilute partners in equilibrium with their pairs,

$$\frac{[AB]}{[A][B]}=K=\frac{g}{N}\,e^{S_b/k}\,e^{E_b/kT},\qquad [AB]=\frac{s-R}{2},$$

$$s=A_t+B_t+\frac1K,\qquad R=\sqrt{s^2-4A_tB_t}.$$

Here $N$ is the density of lattice sites and $g$ the number of pair orientations per site. $E_b>0$ is the energy released on pairing, and $S_b$ is the entropy of the pair minus that of the separated partners, without the entropy of placement. Both are taken as independent of temperature.

**The system.** Let A be tin on lattice sites and B the vacancies of a quenched aluminium wiring line, described by an fcc model. Vacancies neither reach sinks nor form larger clusters, so both totals are conserved. A pair is a tin atom with a vacancy on a nearest-neighbour site. These neighbours lie along the face diagonals: three planes with four directions each, so $g=$ 12.

The assumed parameters are $E_b=$ 0.25 eV, $S_b/k=$ 0.5 and $N=$ 6 × 10²² cm⁻³. The chosen totals, as site fractions, are 10⁻⁴ for tin and 10⁻⁵ for vacancies. All numbers for pairing below belong to this model.

## Gaps in the derivation

**Where does $g/N$ come from?** Take $M$ sites in volume $V$, so that $N=M/V$. If the defects are so dilute that blocked sites can be left out, the number of arrangements is

$$W=\frac{M^{n_A}\,M^{n_B}\,(gM)^{n_{AB}}}{n_A!\,n_B!\,n_{AB}!}.$$

Forming a pair removes one A and one B. For large numbers, setting the change of $\ln W+n_{AB}(E_b/kT+S_b/k)$ to zero gives

$$\ln\frac{n_A n_B}{n_{AB}}+\ln\frac gM+\frac{E_b}{kT}+\frac{S_b}{k}=0 .$$

Division of each number by $V$ turns $g/M$ into $g/N$.

**Why does $K$ survive at zero binding?** With $E_b=S_b=0$ the law still gives $[AB]=g[A][B]/N$. These are partners that happen to be neighbours. The binding factor multiplies this random count.

**Why the minus sign?** Insert the totals into the mass-action law:

$$f(x)=(A_t-x)(B_t-x)-x/K=0,\qquad x=[AB].$$

Since $f(0)>0$ and $f<0$ at both $x=A_t$ and $x=B_t$, one root lies below the smaller total and the other above the larger. The first is physical, and it carries the minus sign. Multiplying above and below by $s+R$ removes the difference $s-R$:

$$[AB]=\frac{2A_tB_t}{s+R}.$$

**What does the square root mean?** Because $R=s-2[AB]$, it equals $[A]+[B]+1/K$. This identity supplies the temperature slope below.

**What if vacancy sources stay active?** If they fix the free concentration $[B]$, then $[AB]=A_tK[B]/(1+K[B])$. The quadratic belongs to the other condition, a fixed $B_t$.

## Dimensional analysis

$K$ is a volume, and $A_t$ and $B_t$ are inverse volumes. Three quantities with one dimension leave two groups:

$$a=KA_t,\qquad b=KB_t.$$

The paired fraction of vacancies, $\theta=[AB]/B_t$, is therefore a function of two numbers:

$$\theta(a,b)=\frac{2a}{1+a+b+\sqrt{(1+a+b)^2-4ab}} .$$

Diluting both totals by a factor $\lambda$ and raising $K$ by the same factor leaves $\theta$ unchanged. Exchanging $a$ and $b$ gives the paired fraction of tin, $[AB]/A_t$.

**A bound before any expansion.** The mass-action law gives $1-\theta=1/(1+K[A])$. For $A_t\ge B_t$, the free tin lies between $A_t-B_t$ and $A_t$. Hence

$$\frac1{1+a}\le 1-\theta\le\frac1{1+a-b}.$$

At 300 K the bounds are 0.0309 and 0.0342, and the closed solution gives 0.0341.

## Small and large regimes

**Both groups small.** Write the law as $K[AB]=(a-K[AB])(b-K[AB])$. Its first approximation is $ab$. Putting that back on the right gives

$$[AB]=KA_tB_t\,[1-(a+b)+\dots].$$

The correction is negative because each pair uses up free partners.

**Few vacancies, any $a$.** Use $\theta=(a-b\theta)(1-\theta)$ and set $\theta=\theta_0+b\theta_1$. Order zero gives $\theta_0=a/(1+a)$. Order one gives $(1+a)\theta_1=-\theta_0(1-\theta_0)$, so

$$\theta=\frac{a}{1+a}\left[1-\frac{b}{(1+a)^2}+\dots\right].$$

At 450 K the leading term is 0.555, the corrected one 0.541, and the closed solution 0.541. The case of little tin follows by exchange: $[AB]/A_t=\dfrac{b}{1+b}\left[1-\dfrac{a}{(1+b)^2}+\dots\right]$.

**Much tin, fixed $b$.** Now $K[A]=a-b+O(1/a)$, and expansion of $1/(1+K[A])$ gives

$$1-\theta=\frac1a+\frac{b-1}{a^2}+\dots$$

The correction changes sign at $b=1$. Above it, the loss of free tin to pairs outweighs the 1 in the denominator. Exchange of $a$ and $b$ gives the limit of many vacancies.

**Strong binding with tin in excess.** Let $\Delta=A_t-B_t>0$ and let $u=[B]$. The law becomes $Ku(\Delta+u)=B_t-u$. Solving in powers of $1/K$,

$$u=\frac{B_t}{K\Delta}\left[1-\frac{A_t}{K\Delta^2}+\dots\right].$$

The size of the correction is set by $A_t/(K\Delta^2)$, which is 0.0394 at 300 K. If vacancies are in excess, exchange the partners. Then $\theta$ tends to $A_t/B_t$ instead of 1.

**Strong binding with equal totals.** The previous series fails at $\Delta=0$. With $A_t=B_t=C$, the free concentration obeys $Ku^2+u=C$, and

$$u=\sqrt{\frac CK}-\frac1{2K}+\dots$$

The free concentration now falls as $K^{-1/2}$ instead of $K^{-1}$. Lowering the tin total to that of the vacancies at 300 K would raise the free fraction of vacancies from 0.0341 to 0.427.

## Where the crossovers lie

**Half pairing.** Setting $\theta=1/2$ in $\theta=(a-b\theta)(1-\theta)$ yields $a=1+b/2$, or

$$A_t=\frac1K+\frac{B_t}{2}.$$

For $b\ll2$ the required tin is set by $1/K$. For $b\gg2$ it is set by the number of vacancies to be bound. The two terms are equal at $b=2$.

**From excess to equal totals.** Define $\delta=\Delta+1/K$. The quadratic for free vacancies is $u^2+\delta u-B_t/K=0$, so

$$u=\frac{-\delta+\sqrt{\delta^2+4B_t/K}}2 .$$

Large positive $\delta$ gives $u\simeq B_t/(K\delta)$, and small $|\delta|$ gives $u\simeq\sqrt{B_t/K}$. These leading laws meet at $\delta_*=\sqrt{B_t/K}$, where the full solution is $u=\tfrac12(\sqrt5-1)\,\delta_*$. At 300 K, $\delta_*/N$ is 5.65 × 10⁻⁶, while the model has $\delta/N=$ 9.32 × 10⁻⁵. It therefore lies on the excess side.

**Half pairing in temperature.** For $A_t>B_t/2$, insertion of $K$ gives

$$T_{1/2}=\frac{E_b}{k\left[\ln\dfrac{N}{g(A_t-B_t/2)}-\dfrac{S_b}{k}\right]},$$

provided that the bracket is positive. The model gives 462 K. Tenfold dilution of both totals adds $\ln 10$ to the bracket and lowers the crossover to 338 K.

**How wide is that crossover?** Differentiating the law at fixed totals gives

$$\frac{d\ln[AB]}{d\ln K}=\frac1{1+K[A]+K[B]}=\frac1{KR}.$$

At half pairing $K[A]=1$ and $K[B]=b/2$, so $d\theta/d\ln K=1/(4+b)$. Since $d\ln K/dT=-E_b/kT^2$, the tangent at $T_{1/2}$ runs from $\theta=1$ to $\theta=0$ over

$$\delta T=(4+b)\frac{kT_{1/2}^2}{E_b},\qquad b=\frac{B_t}{A_t-B_t/2}.$$

This is 302 K in the model, a width comparable with $T_{1/2}$ itself.

## Temperature limits and slopes

**Hot limit.** As $T\to\infty$ in the formula, $K\to K_0=(g/N)e^{S_b/k}$. With $R_0$ the value of $R$ at $K_0$ and $\theta_0$ now the paired fraction there, the slope just derived gives

$$\theta=\theta_0\left[1+\frac{1}{K_0R_0}\frac{E_b}{kT}+\dots\right].$$

The model has $\theta_0=$ 0.00197, so the formal hot limit retains some pairs.

**Cold limit.** For $E_b>0$, the free fraction of vacancies varies as $e^{-E_b/kT}$ with tin in excess and as $e^{-E_b/2kT}$ at equal totals. The factor of two comes from the square root, with the binding energy unchanged.

**The slope of a pair plot.** A plot of $\ln[AB]$ against $1/kT$ has the local slope

$$E_{\rm app}=\frac{E_b}{1+K[A]+K[B]} .$$

It approaches $E_b$ when both free partners are dilute compared with $1/K$. As pairing saturates with one partner in excess, it tends to zero.

| $T$ (K) | $a$ | $b$ | $\theta$ | $E_{\rm app}$ (eV) |
|---:|---:|---:|---:|---:|
| 300 | 31.3 | 3.13 | 0.966 | 0.00850 |
| 450 | 1.25 | 0.125 | 0.541 | 0.112 |
| 600 | 0.249 | 0.0249 | 0.196 | 0.198 |

Even at 600 K the slope is below $E_b$. Reading $E_b$ from it requires division by $1/(KR)$.

**Does thermal expansion enter?** The pair slope above holds $N$ and the totals per volume fixed. If the crystal expands with a fixed number of sites, $N$ varies as the inverse cube of length. For linear expansion coefficient $\alpha$,

$$\frac{d\ln K}{d(1/kT)}=E_b-3\alpha kT^2 .$$

With the compiled aluminium value $\alpha=$ 23.1 ppm/K (Kaye and Laby Online, NPL, at 293 K), the shift at that temperature is 0.513 meV downward. The dimensionless constant $KN$, which belongs to site fractions, has slope $E_b$ without this shift.